**Breakdown-limited capacitor charge: square-root scaling and the effect of a silica layer**

If the breakdown field varies as $k^{-1/2}$, where $k$ is relative permittivity, the maximum free charge per plate area $\sigma_m$ varies as $k^{1/2}$. The program solves the one-dimensional Poisson equation by finite volumes, raises the voltage until a local limit is reached, and obtains the plate charge from the derivative of stored energy with respect to voltage. It asserts that a common limiting energy density gives the exponents $-1/2$ for field and $+1/2$ for charge. It also asserts that the maximum charge at $k=20$ is the same for the film thicknesses tried, and that the charge ratio is unchanged when the reference field is lowered. Further assertions cover equal equivalent oxide thickness, the field exponents 0.4, 0.6 and 1, and stacks with a silica layer. The output shows a charge gain of 2.265 for $k=20$ over silica with $k=3.9$. For the stack of 1 nm silica and 4 nm of the $k=20$ film, it shows the maximum charge of silica alone, 0.2155 $e/\mathrm{nm^2}$, so the gain is lost.

## Numerical verification

```python
"""Maximum plate charge of a capacitor limited by dielectric breakdown.

Result under test: if the breakdown field varies as k**(-1/2), the maximum
free charge per area varies as k**(+1/2), where k is relative permittivity.
In a layered stack the layer with the smallest k * breakdown field limits it.

Units: volt, nanometre, elementary charge e; energy is therefore in eV.
A layer is a pair (relative permittivity, thickness in nm).
The numerical side solves the Poisson equation and obtains the plate charge
as the derivative of stored energy with respect to voltage.
"""
import numpy as np
from scipy.constants import e as E_CHARGE, epsilon_0
from scipy.optimize import brentq

EPS0 = epsilon_0 / E_CHARGE * 1e-9       # e / (V nm)
TO_MICROCOULOMB_CM2 = E_CHARGE * 1e20    # from e/nm^2 to microcoulomb/cm^2

K_SILICA = 3.9
K_HIGH = 20.0
FIELD_SILICA = 1.0                       # V/nm, rough reference input
CELLS_PER_LAYER = 30


def solve_capacitor(layers, voltage):
    """Return cell permittivities, cell fields and stored energy per area."""
    k = np.repeat([layer[0] for layer in layers], CELLS_PER_LAYER)
    h = np.repeat([layer[1] / CELLS_PER_LAYER for layer in layers],
                  CELLS_PER_LAYER)
    g = EPS0 * k / h
    matrix = (np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1)
              - np.diag(g[1:-1], -1))
    source = np.zeros(len(k) - 1)
    source[0] = g[0] * voltage
    inner = np.linalg.solve(matrix, source)
    potential = np.concatenate(([voltage], inner, [0.0]))
    field = -np.diff(potential) / h
    energy = 0.5 * np.sum(EPS0 * k * field**2 * h)
    return k, field, energy


def breakdown(layers, load):
    """Raise the voltage until the largest local load equals one."""
    def excess(voltage):
        k, field, _ = solve_capacitor(layers, voltage)
        return np.max(load(k, field)) - 1.0

    voltage = brentq(excess, 1e-6, 1e3, xtol=1e-12, rtol=1e-12)
    step = 1e-3 * voltage
    upper = solve_capacitor(layers, voltage + step)[2]
    lower = solve_capacitor(layers, voltage - step)[2]
    charge = (upper - lower) / (2 * step)
    _, field, energy = solve_capacitor(layers, voltage)
    return voltage, charge, field, energy


def field_load(exponent, reference=FIELD_SILICA):
    """Local field divided by a power-law breakdown field."""
    return lambda k, field: field / (reference * (k / K_SILICA)**(-exponent))


energy_limit = 0.5 * EPS0 * K_SILICA * FIELD_SILICA**2


def energy_load(k, field):
    """Local field energy density divided by the limit found for silica."""
    return 0.5 * EPS0 * k * field**2 / energy_limit


def charge_formula(k, exponent=0.5, reference=FIELD_SILICA):
    return EPS0 * K_SILICA * reference * (k / K_SILICA)**(1 - exponent)


RTOL = 1e-7   # covers linear-solver rounding and the energy difference

# A common energy-density limit must reproduce both square-root laws.
k_values = np.array([3.9, 7.0, 12.0, 20.0, 40.0, 80.0])
runs = [breakdown([(k, 5.0)], energy_load) for k in k_values]
charges = np.array([run[1] for run in runs])
fields = np.array([run[2].mean() for run in runs])
charge_slope = np.polyfit(np.log(k_values), np.log(charges), 1)[0]
field_slope = np.polyfit(np.log(k_values), np.log(fields), 1)[0]
assert abs(charge_slope - 0.5) < 1e-6
assert abs(field_slope + 0.5) < 1e-6
assert np.allclose(charges, charge_formula(k_values), rtol=RTOL)

# The square-root field limit must give a permittivity-free energy density.
silica = breakdown([(K_SILICA, 5.0)], field_load(0.5))
high = breakdown([(K_HIGH, 5.0)], field_load(0.5))
density_silica = silica[3] / 5.0
density_high = high[3] / 5.0
assert np.isclose(density_silica, density_high, rtol=RTOL)
ratio = high[1] / silica[1]
assert np.isclose(ratio, np.sqrt(K_HIGH / K_SILICA), rtol=RTOL)

# Thickness drops out of the charge; the reference field drops out of the ratio.
for thickness in (1.0, 20.0):
    other = breakdown([(K_HIGH, thickness)], field_load(0.5))
    assert np.isclose(other[1], high[1], rtol=RTOL)
weak_silica = breakdown([(K_SILICA, 5.0)], field_load(0.5, 0.4))
weak_high = breakdown([(K_HIGH, 5.0)], field_load(0.5, 0.4))
assert np.isclose(weak_high[1] / weak_silica[1], ratio, rtol=RTOL)

# Equal equivalent oxide thickness: same capacitance, higher voltage limit.
EOT = 1.0
thickness_high = EOT * K_HIGH / K_SILICA
eot_silica = breakdown([(K_SILICA, EOT)], field_load(0.5))
eot_high = breakdown([(K_HIGH, thickness_high)], field_load(0.5))
cap_silica = eot_silica[1] / eot_silica[0]
cap_high = eot_high[1] / eot_high[0]
assert np.isclose(cap_silica, cap_high, rtol=RTOL)
assert np.isclose(eot_high[0],
                  FIELD_SILICA * EOT * np.sqrt(K_HIGH / K_SILICA), rtol=RTOL)

# Other breakdown exponents.
gains = {}
for exponent in (0.4, 0.6, 1.0):
    base = breakdown([(K_SILICA, 5.0)], field_load(exponent))
    top = breakdown([(K_HIGH, 5.0)], field_load(exponent))
    gains[exponent] = top[1] / base[1]
    expected = charge_formula(K_HIGH, exponent) / charge_formula(K_SILICA)
    assert np.isclose(gains[exponent], expected, rtol=RTOL)

# A silica interlayer must cancel the gain for any thicknesses and exponent < 1.
for exponent in (0.4, 0.5, 0.6):
    for t_silica, t_high in ((0.3, 8.0), (1.0, 4.0), (3.0, 1.0)):
        trial = breakdown([(K_SILICA, t_silica), (K_HIGH, t_high)],
                          field_load(exponent))
        assert np.isclose(trial[1], charge_formula(K_SILICA), rtol=RTOL)
stack = breakdown([(K_SILICA, 1.0), (K_HIGH, 4.0)], field_load(0.5))
stack_field_silica = stack[2][:CELLS_PER_LAYER].mean()
stack_field_high = stack[2][CELLS_PER_LAYER:].mean()
fraction_high = stack_field_high / high[2].mean()
assert np.isclose(stack_field_silica, FIELD_SILICA, rtol=RTOL)
assert np.isclose(fraction_high, np.sqrt(K_SILICA / K_HIGH), rtol=RTOL)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS")
show("vacuum permittivity", EPS0, "e/(V nm)")
show("silica relative permittivity", K_SILICA)
show("high-k relative permittivity", K_HIGH)
show("silica breakdown field (rough input)", FIELD_SILICA, "V/nm")
print("SINGLE LAYERS, exponent 1/2")
show("permittivity ratio", K_HIGH / K_SILICA)
show("high-k breakdown field", high[2].mean(), "V/nm")
show("breakdown field ratio", high[2].mean() / silica[2].mean())
show("silica maximum charge", silica[1], "e/nm^2")
show("high-k maximum charge", high[1], "e/nm^2")
show("silica maximum charge", silica[1] * TO_MICROCOULOMB_CM2, "uC/cm^2")
show("high-k maximum charge", high[1] * TO_MICROCOULOMB_CM2, "uC/cm^2")
show("maximum charge ratio", ratio)
show("silica energy density at breakdown", density_silica, "eV/nm^3")
show("high-k energy density at breakdown", density_high, "eV/nm^3")
show("fitted exponent of charge (numerical)", charge_slope)
show("fitted exponent of field (numerical)", field_slope)
print("BREAKDOWN VOLTAGES")
show("silica, 5 nm thick", silica[0], "V")
show("high-k, 5 nm thick", high[0], "V")
show("equivalent oxide thickness", EOT, "nm")
show("high-k thickness at that equivalent", thickness_high, "nm")
show("silica at that equivalent", eot_silica[0], "V")
show("high-k at that equivalent", eot_high[0], "V")
show("common capacitance per area", cap_high, "e/(V nm^2)")
print("CHARGE RATIO FOR OTHER FIELD EXPONENTS")
for exponent, gain in gains.items():
    show(f"exponent {exponent}", gain)
print("STACK: 1 nm silica + 4 nm high-k, first layer to fail")
show("stack maximum charge", stack[1], "e/nm^2")
show("stack voltage", stack[0], "V")
show("field in silica", stack_field_silica, "V/nm")
show("field in high-k layer", stack_field_high, "V/nm")
show("high-k field / its own limit", fraction_high)
print("all tests passed")
```

Output:

```
INPUTS
vacuum permittivity: 0.05526 e/(V nm)
silica relative permittivity: 3.9
high-k relative permittivity: 20
silica breakdown field (rough input): 1 V/nm
SINGLE LAYERS, exponent 1/2
permittivity ratio: 5.128
high-k breakdown field: 0.4416 V/nm
breakdown field ratio: 0.4416
silica maximum charge: 0.2155 e/nm^2
high-k maximum charge: 0.4881 e/nm^2
silica maximum charge: 3.453 uC/cm^2
high-k maximum charge: 7.82 uC/cm^2
maximum charge ratio: 2.265
silica energy density at breakdown: 0.1078 eV/nm^3
high-k energy density at breakdown: 0.1078 eV/nm^3
fitted exponent of charge (numerical): 0.5
fitted exponent of field (numerical): -0.5
BREAKDOWN VOLTAGES
silica, 5 nm thick: 5 V
high-k, 5 nm thick: 2.208 V
equivalent oxide thickness: 1 nm
high-k thickness at that equivalent: 5.128 nm
silica at that equivalent: 1 V
high-k at that equivalent: 2.265 V
common capacitance per area: 0.2155 e/(V nm^2)
CHARGE RATIO FOR OTHER FIELD EXPONENTS
exponent 0.4: 2.667
exponent 0.6: 1.923
exponent 1.0: 1
STACK: 1 nm silica + 4 nm high-k, first layer to fail
stack maximum charge: 0.2155 e/nm^2
stack voltage: 1.78 V
field in silica: 1 V/nm
field in high-k layer: 0.195 V/nm
high-k field / its own limit: 0.4416
all tests passed
```
